# Far-infrared absorption of a parabolic quantum dot: centre-of-mass motion alone: verification in Python

```python
# RESULT UNDER TEST: N interacting electrons of constant mass m in the potential
# m w0^2 r^2 / 2 absorb uniform far-infrared light only at hbar*w0, whatever N
# and the pair interaction are; the integrated absorption is proportional to N.
# Units inside: energy hbar*w0, length l = sqrt(hbar/(m w0)), momentum hbar/l.
# lam = Coulomb energy at distance l divided by hbar*w0.
# Orbitals |n+, n-> : energy n+ + n- + 1, angular momentum L = n+ - n-.
# Determinants are limited by their total number of quanta. The final states
# may hold one quantum more, so that the dipole acts without truncation.
# For N > 1 the limit on quanta can leave the last digits of the printed energies,
# gaps, internal lines, radii and wall and band shifts unconverged. The dipole
# line of the parabolic dot and its strength do not depend on it.
from functools import lru_cache
from itertools import combinations
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.special import eval_genlaguerre, gammaln

# ---------- single-electron orbitals and operators ----------
TOP = 10                                   # highest shell used in determinants
orbitals = [(s - j, j) for s in range(TOP + 6) for j in range(s + 1)]
where = {o: i for i, o in enumerate(orbitals)}
M = (TOP + 1) * (TOP + 2) // 2
shell = [a + b for a, b in orbitals]
ang = [a - b for a, b in orbitals]
raise_z = np.zeros((len(orbitals),) * 2)   # x + i y
raise_p = np.zeros_like(raise_z)           # (p_x + i p_y) / i
for (a, b), i in where.items():
    if (a + 1, b) in where:
        raise_z[where[a + 1, b], i] = raise_p[where[a + 1, b], i] = np.sqrt(a + 1)
    if b > 0:
        raise_z[where[a, b - 1], i] = np.sqrt(b)
        raise_p[where[a, b - 1], i] = -np.sqrt(b)
r2 = raise_z @ raise_z.T
p2 = raise_p @ raise_p.T
one_body = np.array([r2[:M, :M], (r2 @ r2)[:M, :M], (p2 @ p2)[:M, :M]])

# ---------- Coulomb elements from the Fourier integral over q ----------
t, wt = np.polynomial.hermite.hermgauss(26)
alpha = t / np.sqrt(2)                     # q/2 with q = sqrt(2) t
table = np.zeros((TOP + 1, TOP + 1, len(t)), complex)
for i in range(TOP + 1):
    for j in range(TOP + 1):
        lo, d = min(i, j), abs(i - j)
        norm = np.exp(0.5 * (gammaln(lo + 1) - gammaln(lo + d + 1)))
        table[i, j] = (1j * alpha)**d * norm * eval_genlaguerre(lo, d, alpha**2)
n_plus = np.array([o[0] for o in orbitals[:M]])
n_minus = np.array([o[1] for o in orbitals[:M]])
wave = (table[n_plus[:, None], n_plus[None, :]]
        * table[n_minus[:, None], n_minus[None, :]])
wave_w = wave * (wt / np.sqrt(2))


def coulomb(a, b, c, d):
    return np.vdot(wave[b, d], wave_w[a, c]).real


def antisym(p, q, r, s):
    """<pq|1/r|rs> - <pq|1/r|sr>; spin-orbital index = 2*orbital + spin."""
    v = 0.0
    if not ((p ^ r) & 1 or (q ^ s) & 1):
        v += coulomb(p >> 1, q >> 1, r >> 1, s >> 1)
    if not ((p ^ s) & 1 or (q ^ r) & 1):
        v -= coulomb(p >> 1, q >> 1, s >> 1, r >> 1)
    return v


def strings(n, K, spin):
    out = []
    for c in combinations(range(M), n):
        k = sum(shell[i] for i in c)
        if k <= K:
            out.append((k, sum(ang[i] for i in c), tuple(2*i + spin for i in c)))
    return out


@lru_cache(None)
def sector(N, L, K):
    """Determinants of lowest |Sz|, angular momentum L, at most K quanta."""
    dets, e0 = [], []
    downs = strings(N // 2, K, 1)
    for ku, lu, u in strings((N + 1) // 2, K, 0):
        for kd, ld, dn in downs:
            if lu + ld == L and ku + kd <= K:
                dets.append(tuple(sorted(u + dn)))
                e0.append(ku + kd + N)
    masks = [sum(1 << p for p in D) for D in dets]
    n = len(dets)
    W, O = np.zeros((n, n)), np.zeros((3, n, n))
    for i in range(n):
        Di, mi = dets[i], masks[i]
        for j in range(i + 1):
            diff = mi ^ masks[j]
            count = diff.bit_count()
            if count > 4:
                continue
            if count == 0:
                W[i, i] = sum(antisym(p, q, p, q) for p, q in combinations(Di, 2))
                O[:, i, i] = sum(one_body[:, p >> 1, p >> 1] for p in Di)
                continue
            Dj = dets[j]
            A = [p for p in Di if diff >> p & 1]
            B = [p for p in Dj if diff >> p & 1]
            place = sum(Di.index(p) for p in A) + sum(Dj.index(p) for p in B)
            sign = -1 if place % 2 else 1
            if count == 2:
                a, r = A[0], B[0]
                v = sum(antisym(a, k, r, k) for k in Di if k != a)
                O[:, i, j] = O[:, j, i] = sign * one_body[:, a >> 1, r >> 1]
            else:
                v = antisym(A[0], A[1], B[0], B[1])
            W[i, j] = W[j, i] = sign * v
    return dets, np.array(e0, float), W, O


def solve(N, L, K, lam, b=0.0, c=0.0):
    """b multiplies sum r^4, c multiplies sum p^4."""
    _, e0, W, O = sector(N, L, K)
    return np.linalg.eigh(np.diag(e0) + lam * W + b * O[1] + c * O[2])


def lines(N, L, K, lam, step=1, op=None, b=0.0, c=0.0):
    """Excitation energies and strengths from the lowest state of a sector."""
    if op is None:
        op = raise_z if step > 0 else raise_z.T
    E, V = solve(N, L, K, lam, b, c)
    final = (N, L + step, K + abs(step))
    index = {D: i for i, D in enumerate(sector(*final)[0])}
    image = np.zeros(len(index))
    for D, amp in zip(sector(N, L, K)[0], V[:, 0]):
        for pos, p in enumerate(D):
            rest = D[:pos] + D[pos + 1:]
            for target in np.nonzero(op[:, p >> 1])[0]:
                q = 2 * int(target) + (p & 1)
                if q in rest:
                    continue
                jumps = sum(min(p, q) < k < max(p, q) for k in rest)
                new = tuple(sorted(rest + (q,)))
                image[index[new]] += (-1)**jumps * op[target, p >> 1] * amp
    Ef, Vf = solve(*final, lam, b, c)
    return Ef - E[0], (Vf.T @ image)**2


def relative_energy(m, size, lam):
    """Two electrons: lowest level of the relative motion, separate method."""
    x, w = np.polynomial.hermite.hermgauss(80)
    f = np.array([np.exp(0.5 * (gammaln(n + 1) - gammaln(n + m + 1)))
                  * x**m * eval_genlaguerre(n, m, x**2) for n in range(size)])
    H = np.diag(2.0 * np.arange(size) + m + 1) + lam / np.sqrt(2) * (f * w) @ f.T
    return np.linalg.eigvalsh(H)[0]


# ---------- example parameters (round, roughly a gate-defined GaAs dot) ----------
# The layer has no thickness: a real one weakens the interaction, and its vertical
# energy adds to the band shift unless the mass already includes it.
mass_ratio, eps_r, hw, temperature = 0.067, 12.9, 4.0, 4.0     # hw in meV
wall_energy, nonparabolicity = 200.0, 0.6                      # meV, 1/eV
meV = 1e-3 * sc.e
mass = mass_ratio * sc.m_e
w0 = hw * meV / sc.hbar
length = np.sqrt(sc.hbar / (mass * w0))
lam = sc.e**2 / (4 * np.pi * sc.epsilon_0 * eps_r * length) / (hw * meV)
b_wall = hw / (4 * wall_energy)            # u^2/wall_energy with u = r^2/2
c_band = -nonparabolicity * hw * 1e-3 / 4  # -(nonparabolicity)*(p^2/2)^2
index_n = np.sqrt(eps_r)
print(f"mass {mass_ratio} m_e, permittivity {eps_r}")
print(f"confinement quantum {hw:.3f} meV")
print(f"confinement frequency {w0/(2*np.pi)*1e-12:.4f} THz")
print(f"vacuum wavelength {2*np.pi*sc.c/w0*1e6:.1f} um")
print(f"oscillator length {length*1e9:.2f} nm")
print(f"Coulomb energy at that length {lam*hw:.3f} meV")
print(f"interaction ratio lam {lam:.4f}")

# two electrons: full calculation against separated coordinates
E_pair = solve(2, 0, 8, lam)[0][0]
assert abs(E_pair - 1 - relative_energy(0, 5, lam)) < 1e-9
# closed solution (1+r)exp(-r^2/4) of the relative motion at lam=1: total 3;
# the cusp makes the oscillator basis converge slowly, from above
assert 0 < relative_energy(0, 31, 1.0) + 1 - 3 < 0.004

# classical driven oscillator: area of the absorption curve for one electron
g = 0.05
curve = lambda w: g * w**2 / ((1 - w**2)**2 + g**2 * w**2)
area = quad(curve, 0, 2, points=[1.0], limit=200)[0] + quad(curve, 2, np.inf)[0]
assert abs(area - np.pi / 2) < 1e-6
to_nm2_meV = sc.hbar / meV * 1e18

ground, centroids = {}, []
for N in (1, 2, 3, 4):
    trial = {}
    for L in ((0,) if N == 1 else (0, 1, 2)):
        trial[L] = solve(N, L, 8 + L % 2, lam)[0][0]
    L = min(trial, key=trial.get)
    K = 8 + L % 2
    ground[N] = trial[L]
    steps = (1, -1) if N < 4 else (1,)
    strength = {}
    for scale in (0.5, 1.0):
        for step in steps:
            gap, s = lines(N, L, K, scale * lam, step)
            at_line = abs(gap - 1) < 1e-7
            assert abs(s[at_line].sum() - N) < 1e-7 * N
            assert s[~at_line].sum() < 1e-7 * N
            strength[step] = s.sum()
            if step == 1:
                line = gap[np.argmax(s)]
    both = strength[1] + strength.get(-1, strength[1])
    # golden rule with the computed matrix elements against the classical area
    sigma = (np.pi * w0 * sc.e**2 * length**2 * both / 4
             / (sc.epsilon_0 * sc.hbar * sc.c * index_n))
    classical = N * sc.e**2 * area / (mass * sc.epsilon_0 * index_n * sc.c)
    assert abs(sigma / classical - 1) < 1e-5
    _, e0, _, O = sector(N, L, K)
    v = solve(N, L, K, lam)[1][:, 0]
    mean_r2 = v @ O[0] @ v / N
    mean_p2 = 2 * (e0 @ v**2) / N - mean_r2
    if N < 4:                              # first-order shifts of the L-raising line, by differences
        h = 1e-6
        for name, mean in (("b", mean_r2), ("c", mean_p2)):
            peak = []
            for sgn in (1, -1):
                gap, s = lines(N, L, K, lam, 1, **{name: sgn * h})
                peak.append(gap[np.argmax(s)])
            slope = (peak[0] - peak[1]) / (2 * h)
            assert abs(slope / (4 * mean) - 1) < 1e-4
    gap, s = lines(N, L, K, lam, 1, b=b_wall)
    centroids.append(gap @ s / s.sum())
    top = np.argmax(s)
    print(f"N={N}: L={L}, ground energy {ground[N]*hw:.2f} meV")
    print(f"N={N}: rms radius {np.sqrt(mean_r2)*length*1e9:.1f} nm,"
          f" <r^2>/l^2 {mean_r2:.3f}")
    print(f"N={N}: dipole line {line*hw:.6f} meV, strength {strength[1]:.6f} l^2")
    print(f"N={N}: integrated cross-section {sigma*to_nm2_meV:.1f} nm^2 meV")
    print(f"N={N}: with quartic wall, L-raising only: {gap[top]*hw:.3f} meV,"
          f" share {s[top]/s.sum():.4f}")
    print(f"N={N}: first-order wall shift {4*b_wall*mean_r2*hw:.3f} meV")
    print(f"N={N}: band-curvature shift {4*c_band*mean_p2*hw:.4f} meV")
    if N == 4:
        gap, s = lines(N, L, K - 2, lam, 1, b=b_wall)
        small = solve(N, L, K - 2, lam)[0][0]
        print(f"N=4 smaller basis: ground energy {small*hw:.2f} meV")
        print(f"N=4 smaller basis: wall line {gap[np.argmax(s)]*hw:.3f} meV")
assert np.all(np.diff(centroids) > 0)      # a quartic wall makes N visible

# an excited relative state (two-electron triplet) gives the same line
for step in (1, -1):
    gap, s = lines(2, 1, 9, lam, step)
    assert abs(s[abs(gap - 1) < 1e-7].sum() - 2) < 1e-7
triplet = solve(2, 1, 9, lam)[0][0] - E_pair
print(f"N=2 triplet above ground {triplet*hw:.2f} meV, same dipole line")

# a non-uniform field, sum (x+iy)^2, reaches the relative motion
for scale in (0.5, 1.0):
    gap, s = lines(2, 0, 8, scale * lam, 2, op=raise_z @ raise_z)
    expected = (relative_energy(2, 5, scale * lam)
                - relative_energy(0, 5, scale * lam))
    internal = abs(gap - expected) < 1e-8
    assert s[internal].sum() > 0.1 and s[abs(gap - 2) < 1e-7].sum() > 0.1
    assert abs(expected - 2) > 0.1
    print(f"N=2 internal line at {scale} lam: {expected*hw:.2f} meV")
phase = index_n * w0 * length / sc.c
print(f"light phase across l {phase:.2e} rad, squared {phase**2:.1e}")
print(f"thermal energy at {temperature} K {sc.k*temperature/meV:.3f} meV")
print(f"energy to add electron 4: {(ground[4]-ground[3])*hw:.1f} meV")
print(f"quartic equals parabola at {wall_energy:.0f} meV")
print(f"band non-parabolicity {nonparabolicity} per eV")
print("no test failed")
```

Printed output:

```
mass 0.067 m_e, permittivity 12.9
confinement quantum 4.000 meV
confinement frequency 0.9672 THz
vacuum wavelength 310.0 um
oscillator length 16.86 nm
Coulomb energy at that length 6.620 meV
interaction ratio lam 1.6550
N=1: L=0, ground energy 4.00 meV
N=1: rms radius 16.9 nm, <r^2>/l^2 1.000
N=1: dipole line 4.000000 meV, strength 1.000000 l^2
N=1: integrated cross-section 45.6 nm^2 meV
N=1: with quartic wall, L-raising only: 4.077 meV, share 1.0000
N=1: first-order wall shift 0.080 meV
N=1: band-curvature shift -0.0096 meV
N=2: L=0, ground energy 14.02 meV
N=2: rms radius 20.5 nm, <r^2>/l^2 1.477
N=2: dipole line 4.000000 meV, strength 2.000000 l^2
N=2: integrated cross-section 91.2 nm^2 meV
N=2: with quartic wall, L-raising only: 4.112 meV, share 1.0000
N=2: first-order wall shift 0.118 meV
N=2: band-curvature shift -0.0085 meV
N=3: L=1, ground energy 30.38 meV
N=3: rms radius 24.2 nm, <r^2>/l^2 2.066
N=3: dipole line 4.000000 meV, strength 3.000000 l^2
N=3: integrated cross-section 136.8 nm^2 meV
N=3: with quartic wall, L-raising only: 4.154 meV, share 0.9999
N=3: first-order wall shift 0.165 meV
N=3: band-curvature shift -0.0105 meV
N=4: L=0, ground energy 50.33 meV
N=4: rms radius 26.6 nm, <r^2>/l^2 2.493
N=4: dipole line 4.000000 meV, strength 4.000000 l^2
N=4: integrated cross-section 182.4 nm^2 meV
N=4: with quartic wall, L-raising only: 4.186 meV, share 0.9988
N=4: first-order wall shift 0.199 meV
N=4: band-curvature shift -0.0107 meV
N=4 smaller basis: ground energy 50.64 meV
N=4 smaller basis: wall line 4.185 meV
N=2 triplet above ground 1.82 meV, same dipole line
N=2 internal line at 0.5 lam: 6.06 meV
N=2 internal line at 1.0 lam: 4.98 meV
light phase across l 1.23e-03 rad, squared 1.5e-06
thermal energy at 4.0 K 0.345 meV
energy to add electron 4: 20.0 meV
quartic equals parabola at 200 meV
band non-parabolicity 0.6 per eV
no test failed
```
